\section*{Direct Tunnelling Through a Trapezoidal Gate Barrier and Its Rectangular Limit, part 2}

The problem is gate leakage by direct tunnelling through an insulator, $0<x<d$, with the channel on the left and the gate on the right. Units are Gaussian and the electron charge is $-e$, with $e>0$. The insulator has one parabolic band of mass $m_b$. Measured from the electron's energy $E$, its edge lies at $\phi(x)=\phi_1-eFx$, where $F=V_{\rm ox}/d$ and $V_{\rm ox}\ge0$ is the voltage across the insulator. A work-function mismatch can make $V_{\rm ox}$ nonzero even at zero applied bias. Scattering, charge in the insulator and in-plane motion have been left out so far.

Let $\kappa=\sqrt{2m_b\phi}/\hbar$, $p=m_beF/\hbar^2$ and $S=\int_0^d\kappa\,dx$. Subscripts 1 and 2 denote the channel and gate sides. The WKB solutions are $\psi=\exp(\int g\,dx)$, with $g=g_0+g_1+g_2+\dots$, $g_0=\pm\kappa$ and
\begin{equation}
g_1=-\frac{g_0'}{2g_0}=-\frac{\kappa'}{2\kappa},
\qquad \exp\Big(\int g_1\,dx\Big)\propto\kappa^{-1/2}.
\label{eq:g1}
\end{equation}
The method requires $\eta\ll1$, where
\begin{equation}
\eta(x)=\left|\frac{g_1}{g_0}\right|=\frac{|\kappa'|}{2\kappa^2}=\frac{p}{2\kappa^3}=\frac{m_beF}{2\hbar^2\kappa^3}.
\label{eq:eta}
\end{equation}
For the decaying solution,
\begin{equation}
\int_0^d g_2\,dx=\frac{5p}{8}\int_{\kappa_2}^{\kappa_1}\frac{d\kappa}{\kappa^4}
=\frac{5p}{24}\left(\frac1{\kappa_2^3}-\frac1{\kappa_1^3}\right)
=\frac{5}{12}(\eta_2-\eta_1).
\label{eq:second}
\end{equation}
The exponent is
\begin{equation}
2S=\frac{4d}{3}\,\frac{\kappa_1^2+\kappa_1\kappa_2+\kappa_2^2}{\kappa_1+\kappa_2}.
\label{eq:exponent}
\end{equation}

The electrodes have flat potentials, wave numbers $k_i$ and masses $m_i$. The channel wave is $e^{ik_1x}+re^{-ik_1x}$, the gate wave is outgoing, and $\psi$ and $\psi'/m$ are continuous at each side. With
\begin{equation}
\rho_i=\frac{k_i/m_i}{\kappa_i/m_b},
\label{eq:rho}
\end{equation}
matching, with $g_1$ dropped from the slopes and $g_2$ neglected, gives the transmission
\begin{equation}
T=\frac{4\rho_1\rho_2}{(\rho_1+\rho_2)^2+(1+\rho_1^2)(1+\rho_2^2)\sinh^2S}.
\label{eq:T}
\end{equation}
For $S\gg1$ this becomes
\begin{equation}
T\simeq A\,e^{-2S},\qquad
A=\frac{4\rho_1}{1+\rho_1^2}\;\frac{4\rho_2}{1+\rho_2^2}.
\label{eq:thick}
\end{equation}

\section{Leakage from a two-dimensional channel}

\textbf{Q.} Before you apply this to a device, which results do you carry over?

\textbf{A.} The barrier falls linearly from $\phi_1$ at the channel to $\phi_2=\phi_1-eV_{\rm ox}$ at the gate, over a thickness $d$, with field $F=V_{\rm ox}/d$ and insulator mass $m_b$. The end wave numbers are $\kappa_i=\sqrt{2m_b\phi_i}/\hbar$, and the exponent $2S$ is (\ref{eq:exponent}). The ratios $\rho_i$ in (\ref{eq:rho}) compare electrode and barrier velocities. The transmission $T$ is (\ref{eq:T}), or $Ae^{-2S}$ for a thick barrier, and $\eta=m_beF/(2\hbar^2\kappa^3)$ measures the WKB error.

\textbf{Q.} My objection is more basic. An electron in a monolayer is bound in the direction of the gate. There is no incident wave, so what does a transmission mean?

\textbf{A.} It is the chance of escape per round trip in the well. Model the channel as a flat well of width $w$ and normal mass $m_c$, with an impenetrable rear wall at $x=-w$. In the earlier notation $m_1=m_c$. Let $\varepsilon_1=\hbar^2k_1^2/(2m_c)$ be the normal kinetic energy.

First neglect the leakage. At the barrier side $\psi'/(m_b\psi)=-\kappa_1/m_b$, which for the wave $e^{ik_1x}+re^{-ik_1x}$ means $i\rho_1(1-r)=-(1+r)$. Therefore
\begin{equation}
r=\frac{\rho_1-i}{\rho_1+i}=e^{i\theta},\qquad \theta=-\pi+2\arctan\rho_1 .
\end{equation}
The wave must vanish at the rear wall: $e^{-ik_1w}+re^{ik_1w}=0$. So $re^{2ik_1w}=-1$, and the round-trip phase $\Phi=2k_1w+\theta$ is an odd multiple of $\pi$. The lowest level has $\Phi=\pi$, or
\begin{equation}
k_1w=\pi-\arctan\rho_1 .
\label{eq:level}
\end{equation}

With leakage, $|r|^2=1-T$, and the condition $\sqrt{1-T}\,e^{i\Phi}=-1$ needs a complex energy $E-i\Gamma/2$. For small $\Gamma$ the phase becomes $\Phi-i(\Gamma/2)\,d\Phi/dE$, so $|e^{i\Phi}|=\exp[(\Gamma/2)\,d\Phi/dE]$. This growth must offset the loss:
\begin{equation}
\Gamma\,\frac{d\Phi}{dE}=-\ln(1-T)\simeq T .
\end{equation}
The probability in the well decays as $e^{-\Gamma t/\hbar}$. The escape rate is thus $T/\tau$ with $\tau=\hbar\,d\Phi/dE$.

\textbf{Q.} Is $\tau$ just the classical time $2w/v$?

\textbf{A.} There is also a delay at the barrier. The first part follows from $dk_1/dE=m_c/(\hbar^2k_1)$. For the second, $d\theta/dE=2(d\rho_1/dE)/(1+\rho_1^2)$. Since $\rho_1\propto\sqrt{\varepsilon_1/\phi_1}$, and a rise in $E$ raises $\varepsilon_1$ and lowers $\phi_1$ by the same amount, $d\rho_1/dE=(\rho_1/2)(1/\varepsilon_1+1/\phi_1)$. Together,
\begin{equation}
\tau=\frac{2wm_c}{\hbar k_1}+\frac{\hbar\rho_1}{1+\rho_1^2}\left(\frac1{\varepsilon_1}+\frac1{\phi_1}\right).
\label{eq:tau}
\end{equation}

\textbf{Q.} Put numbers in.

\textbf{A.} I take rough values in the regime of monolayer MoS$_2$ under HfO$_2$: $\phi_1=2.0$ eV, $m_b=0.20\,m_0$, $d=4.0$ nm and $V_{\rm ox}=0.70$ V, where $m_0$ is the free-electron mass. Then $\phi_2=1.30$ eV and the field is 1.75 MV/cm. The well has $w=0.60$ nm and $m_c=m_0$. The gate electron has mass $m_0$ and normal kinetic energy $5.0\ \mathrm{eV}+eV_{\rm ox}=5.7$ eV. The well and gate bands are simple models.

With $\hbar^2/m_0=0.0762$ eV\,nm$^2$, the wave numbers are $\kappa_1=3.240$ and $\kappa_2=2.612$ nm$^{-1}$. The exponent is
\begin{equation}
2S=\frac{4(4.0)}{3}\,\frac{10.50+8.46+6.82}{3.240+2.612}=23.50,
\qquad e^{-2S}=6.23\times10^{-11}.
\end{equation}
Solving (\ref{eq:level}) by root bracketing gives $k_1=4.760$ nm$^{-1}$ and $\varepsilon_1=0.863$ eV. In the gate $k_2=12.23$ nm$^{-1}$. The ratios are $\rho_1=4.760(0.20)/3.240=0.294$ and $\rho_2=12.23(0.20)/2.612=0.936$, so
\begin{equation}
A=\frac{16(0.294)(0.936)}{(1.086)(1.877)}=2.16,\qquad T=1.34\times10^{-10}.
\end{equation}
With $\hbar=0.658$ eV\,fs, the two parts of (\ref{eq:tau}) are 2.18 and 0.30 fs, or $\tau=2.47$ fs. The escape rate is $T/\tau=5.4\times10^4$ s$^{-1}$.

\textbf{Q.} You joined a WKB transmission to a round-trip argument. How far is the result from a direct solution of the same model?

\textbf{A.} For a linear potential the barrier functions are Airy functions. Matching them to the well and to an outgoing gate wave, and finding the complex energy by the secant method, gives $\Gamma=3.56\times10^{-11}$ eV. The formula gives $\hbar T/\tau=3.58\times10^{-11}$ eV, 0.6 per cent more. The WKB transmission itself is 0.4 per cent too small, as the table below shows. The excess arises because the slope of the barrier puts the true level about 1 meV below that of (\ref{eq:level}), which lowers the transmission by 0.8 per cent, and because the exact $\tau$ is 0.2 per cent longer.

\textbf{Q.} What leakage current is that?

\textbf{A.} Each electron leaves at the rate $T/\tau$, so $J=enT/\tau$ for a sheet density $n$. This assumes that the contacts refill the channel and that the gate states at the tunnelling energy are empty. Let all field lines in the insulator end on channel electrons. Gauss's law in Gaussian units, $\epsilon F=4\pi en$, with a rough static permittivity $\epsilon=18$ and $e^2=1.44$ eV\,nm, gives
\begin{equation}
n=\frac{\epsilon\,eF}{4\pi e^2}=\frac{18(0.175)}{4\pi(1.44)}\ \mathrm{nm}^{-2}
=1.74\times10^{13}\ \mathrm{cm}^{-2}.
\end{equation}
With the charge in coulombs, the current density is
\begin{equation}
J=(1.60\times10^{-19})(1.74\times10^{13})(5.4\times10^4)
\simeq0.15\ \mathrm{A/cm^2}.
\end{equation}

\textbf{Q.} How do the transmission and its error change with voltage?

\textbf{A.} Hold $\phi_1$, $d$ and the channel wave number fixed, and let the gate kinetic energy be $5.0\ \mathrm{eV}+eV_{\rm ox}$. The column $T_{\rm num}$ comes from integrating the Schr\"odinger equation backwards from the outgoing wave by an eighth-order Runge--Kutta method. The last column is $\eta$ at the gate side.
\begin{center}
\begin{tabular}{ccccc}
$V_{\rm ox}$ (V) & $2S$ & $T$ & $T_{\rm num}$ & $\eta_2$\\
0 & 25.92 & $1.127\times10^{-11}$ & $1.127\times10^{-11}$ & 0\\
0.35 & 24.75 & $3.762\times10^{-11}$ & $3.769\times10^{-11}$ & 0.0045\\
0.70 & 23.50 & $1.344\times10^{-10}$ & $1.349\times10^{-10}$ & 0.0129\\
1.40 & 20.63 & $2.213\times10^{-9}$ & $2.270\times10^{-9}$ & 0.0822
\end{tabular}
\end{center}
The first row is the rectangle, where the two agree as they must. From 0 to 0.70 V the transmission rises by a factor of 11.9. The exponent accounts for 11.3 of this, and the prefactor for the remaining 6 per cent.

\textbf{Q.} At 0.70 V the error is 0.4 per cent, though $\eta_2$ is 1.3 per cent. Is that luck?

\textbf{A.} It is a partial cancellation, and it can be derived for a thick barrier. By (\ref{eq:g1}) the decaying solution has $\psi'/\psi=-\kappa(1-\eta)$ and the growing one $+\kappa(1+\eta)$. At the channel side the decaying solution dominates. At the gate side, the part of the outgoing wave that belongs to the decaying solution is found by projecting out the growing one, so the growing solution's slope enters there. In the prefactor, $1/(1+\rho_i^2)$ comes from $1/[(k_i/m_i)^2+(\kappa_i/m_b)^2]$. The corrected slopes replace $\kappa_1^2$ by $\kappa_1^2(1-2\eta_1)$ and $\kappa_2^2$ by $\kappa_2^2(1+2\eta_2)$ in these denominators. Equation (\ref{eq:second}), doubled for a probability, supplies the last term:
\begin{equation}
\ln\frac{T_{\rm num}}{T}\simeq\frac{2\eta_1}{1+\rho_1^2}-\frac{2\eta_2}{1+\rho_2^2}+\frac56(\eta_2-\eta_1).
\label{eq:error}
\end{equation}
Here $\eta_1=\eta_2(\kappa_2/\kappa_1)^3=0.0068$. The terms are $0.0124$, $-0.0137$ and $0.0051$, with sum $0.004$, as the table shows. At fixed end heights every $\eta$ varies as $1/d$, and so does this error.

\textbf{Q.} You insisted on built-in voltage. Does it matter in practice?

\textbf{A.} Keep $\phi_1=2.0$ eV and $d=4.0$ nm, and suppose that at zero applied bias a mismatch leaves $\phi_2=1.5$ eV. Then $2S=24.23$, against $25.92$ for the rectangle. The barrier factor $e^{-2S}$ is 5.4 times as large. Treating zero applied bias as a flat barrier would miss that factor.

\textbf{Q.} Channel electrons also move in the plane. You set that motion aside.

\textbf{A.} Two limits show its size. First find how $2S$ responds to a common shift of both heights at fixed field. Since $\partial\kappa/\partial\phi=m_b/(\hbar^2\kappa)$ and $dx=-\kappa\,d\kappa/p$, with $p=m_beF/\hbar^2$ and $\kappa_1^2-\kappa_2^2=2pd$,
\begin{equation}
\frac{d(2S)}{d\phi_1}=\frac{2m_b}{\hbar^2}\int_0^d\frac{dx}{\kappa}
=\frac{2m_b}{\hbar^2}\,\frac{\kappa_1-\kappa_2}{p}
=\frac{4m_bd}{\hbar^2(\kappa_1+\kappa_2)},
\end{equation}
which is 7.18 eV$^{-1}$ here. Let an electron have in-plane energy $\varepsilon$ and in-plane mass $0.50\,m_0$. If scattering at the interface removes its parallel momentum, all of $\varepsilon$ lowers the barrier. If that momentum, measured from the valley minimum, is kept, the insulator must also supply parallel kinetic energy $\varepsilon(0.50/0.20)$, and the barrier is effectively raised by $1.5\,\varepsilon$.

With four spin and valley states, $n$ corresponds to a Fermi energy of 42 meV at zero temperature. At 300 K, $k_BT=26$ meV. I average the exponential of the linearised shift over the Fermi distribution by quadrature, leaving the prefactor fixed. The leakage is multiplied by 1.35 in the first limit and by 0.70 in the second. Emission over the top is irrelevant here: its Boltzmann factor $e^{-\phi_1/k_BT}$ is $2.5\times10^{-34}$.

\textbf{Q.} But the MoS$_2$ valley is at the corner of the Brillouin zone. Its parallel momentum is not small.

\textbf{A.} That is a serious condition on the model. For a lattice constant of 0.316 nm the corner is at $K=4\pi/(3\times0.316)=13.3$ nm$^{-1}$. If the full momentum were conserved in a single-band insulator, $\kappa^2$ would become $\kappa^2+K^2$. It would still be linear in $x$, so (\ref{eq:exponent}) holds with $\kappa_i\to\sqrt{\kappa_i^2+K^2}$, and $2S$ would be 109. Direct leakage would then be negligible. I have assumed that a disordered oxide relaxes this momentum at no cost. Any cost of that scattering lowers the current, and I have not estimated it. In a crystalline insulator the periodic potential also matters, so 109 is an indication rather than a prediction.

\textbf{Q.} What else would move the number for the oxide itself?

\textbf{A.} The band model moves it most among the corrections to direct tunnelling computed next. Deep in the gap the valence band bends the decay law. A two-band form with a rough gap $E_g=5.8$ eV is $\kappa^2=2m_b\phi(1-\phi/E_g)/\hbar^2$. Quadrature of this $\kappa$ gives $2S=19.84$, and $e^{-2S}$ grows by a factor of 39.

The image force of the gate lowers the barrier by $e^2/(4\epsilon_\infty s)$ at distance $s$ from a perfectly conducting gate. With a rough optical permittivity $\epsilon_\infty=4$, quadrature over the region where the barrier stays positive gives $2S=22.38$, a factor of 3.1. This counts the gate alone; if the channel also screened like a perfect conductor, the images in both plates would give $2S\approx21.5$, a factor of about 7. A film thinner by 0.1 nm at the same voltage gives 1.8. Each factor is for its own change with the rest held fixed.

\textbf{Q.} And traps? A defect halfway through the oxide cuts the journey in two.

\textbf{A.} An order-of-magnitude estimate shows how much that matters. Suppose a trap level lies at the electron's energy, at the depth where each side has half the exponent. Each hop then has probability of order $e^{-S}$. Give both hops the attempt rate of the direct path and each trap a capture area $a$. A trap density $N_t$ then competes through $N_tae^{-S}$ against $e^{-2S}$, and the two are equal at
\begin{equation}
N_t\sim\frac{e^{-S}}{a}\approx8\times10^{8}\ \mathrm{cm^{-2}}
\quad\text{for } a=1\ \mathrm{nm}^2 .
\end{equation}
If $10^{11}$ cm$^{-2}$ of traps were so placed, the same estimate would put their current about a hundred times above the direct one. Adding the two hops in series gives roughly 60 to 150, depending on the attempt rates assumed; if the prefactor $A$ is also kept in the direct path, the range is roughly 30 to 70. Traps at other depths or energies contribute less in this elastic picture.

\textbf{Q.} Then how close is 0.15 A/cm$^2$ to a real MoS$_2$ transistor?

\textbf{A.} It is the output of an idealised model, not a forecast. The barrier, mass and permittivity are rough typical values for HfO$_2$, and the result is very sensitive to the first two. With the rest fixed, $m_b=0.15\,m_0$ gives about 3 A/cm$^2$ and $0.30\,m_0$ about $9\times10^{-4}$ A/cm$^2$; $\phi_1=1.5$ eV gives about 8 A/cm$^2$ and 2.5 eV about $5\times10^{-3}$ A/cm$^2$. The sheet density is high but within the range of strong gating. The impenetrable rear wall and the flat 0.60 nm well are crude. The field is 0.35 of a rough breakdown field of 5 MV/cm. The Fowler--Nordheim onset, 2.0 V across 4.0 nm, also lies at 5 MV/cm, so in this example direct tunnelling covers the usable range, though (\ref{eq:T}) loses accuracy at its upper end: the numerical transmission exceeds it by about 10 per cent at 1.7 V and 40 per cent at 1.9 V. Real oxides break the one-band assumption. If $0.20\,m_0$ is the band-edge mass, the two-band estimate raises the barrier factor $e^{-2S}$ about fortyfold. If it is a tunnelling mass fitted with a one-band law, it already contains this bending and the factor must not be applied again: a two-band edge mass of $0.28\,m_0$ gives the same $2S=23.50$. Real oxides also contain traps, which could add a factor of some tens to a hundred or so under the conditions just stated. Strict conservation of the valley momentum would act in the opposite direction. Even the trends must be read with care. For the flat barrier the two-band exponent is $25.92\sqrt{1-2.0/5.8}=20.98$, so from 0 to 0.70 V the two-band barrier factor rises by $e^{20.98-19.84}\simeq3.1$, where the one-band formula gives 11.3. At fixed end heights both exponents are proportional to $d$, but for the heights of the example the two-band one is smaller by 16 per cent.
